# The Current Plateau in High-Field Oxide Growth Under a Voltage Sweep: test program

```python
# High-field anodic oxide growth under a linear voltage sweep.
# Result under test: with i = i0*exp(beta*E), d(thickness)/dt = kappa*i and
# film voltage U = E*thickness rising at constant rate s, the field tends to
# E* = W(beta*s/(kappa*i0))/beta (Lambert W) and the current to s/(kappa*E*).
# Internal units: V, nm, s, A/cm2; field V/nm (1 V/nm = 10 MV/cm);
# beta in nm/V; kappa in nm per (C/cm2); energies in eV.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq
from scipy.special import lambertw

# Rough typical parameters for anodic zirconium oxide
temperature = 298.0          # K
dipole = 1.0                 # effective charge times activation distance, e nm
barrier0 = 1.15              # zero-field hopping barrier, eV
i0 = 1e-10                   # A/cm2
molar_mass, density, electrons = 123.2, 5.7, 4   # g/mol, g/cm3, per ZrO2
permittivity_ratio = 22.0
d0, u_end, sweep = 3.0, 50.0, 0.1                # nm, V, V/s

k_ev = const.k / const.e
faraday = const.N_A * const.e
beta = dipole / (k_ev * temperature)
kappa = molar_mass / (electrons * faraday * density) * 1e7


def plateau(rate, b=beta, pre=i0):
    field = lambertw(b * rate / (kappa * pre)).real / b
    return field, rate / (kappa * field)


def run(rate, d_start=d0, x_start=0.0, loss=0.0):
    """Integrate the growth law in time; return state as function of U."""
    u_start = x_start * d_start / beta
    t_end = (u_end - u_start) / rate

    def growth(t, y):
        return [kappa * i0 * np.exp(beta * (u_start + rate * t) / y[0]) - loss]

    sol = solve_ivp(growth, (0, t_end), [d_start], method="DOP853",
                    rtol=1e-11, atol=1e-12, max_step=t_end / 1000,
                    dense_output=True)
    assert sol.success

    def state(u):
        d = sol.sol((u - u_start) / rate)[0]
        return d, u / d, i0 * np.exp(beta * u / d)
    return state


field_p, i_p = plateau(sweep)
x_p = beta * field_p
lam = beta * sweep / (kappa * i0)

# Plateau from time integration at three rates and from other starts
rates = (0.01, 0.1, 1.0)
for rate in rates:
    d, field, current = run(rate)(u_end)
    f_ref, i_ref = plateau(rate)
    assert abs(current / i_ref - 1) < 1e-6
    assert abs(field / f_ref - 1) < 1e-7
main = run(sweep)
above = run(sweep, d_start=5.0, x_start=x_p + 1.0)
assert abs(above(u_end)[2] / i_p - 1) < 1e-6
# Monotone approach from below and from above (slack: integration noise)
rise = np.array([main(u)[2] for u in np.linspace(0.01, u_end, 1500)])
u_above = (x_p + 1.0) * 5.0 / beta
fall = np.array([above(u)[2] for u in np.linspace(u_above, u_end, 1500)])
assert np.all(np.diff(rise) > -1e-7 * i_p) and rise[0] < 1e-3 * i_p
assert np.all(np.diff(fall) < 1e-7 * i_p) and fall[0] > 2 * i_p

# Power-law decay of the deviation with thickness
da, fa, _ = main(1.6 * d0 * field_p)
db, fb, _ = main(2.0 * d0 * field_p)
decay = -np.log((fb - field_p) / (fa - field_p)) / np.log(db / da)
assert abs(decay / (1 + x_p) - 1) < 2e-3

# Transient integral against time integration, and the short estimate
x99 = x_p + np.log(0.99)
log_ratio = quad(lambda x: 1 / (lam * np.exp(-x) - x), 0, x99, limit=200)[0]
d99 = d0 * np.exp(log_ratio)
u99 = x99 / beta * d99
assert abs(main(u99)[2] / i_p - 0.99) < 1e-6
d99_estimate = d0 * 100 ** (1 / (1 + x_p))
assert abs(d99_estimate / d99 - 1) < 0.01

# Local exponent of current against sweep rate, from integrated sweeps
step = 1.02
hi, lo = run(sweep * step)(u_end), run(sweep / step)(u_end)
slope = np.log(hi[2] / lo[2]) / (2 * np.log(step))
field_slope = (hi[1] - lo[1]) / (2 * np.log(step))
assert abs(slope - x_p / (1 + x_p)) < 1e-5
assert abs(field_slope * beta - x_p / (1 + x_p)) < 1e-5

# Displacement current: vanishes on the plateau though U still rises
eps = const.epsilon_0 * permittivity_ratio * 1e-2       # F/cm
disp_before = eps * sweep / (d0 * 1e-7)                 # A/cm2
late_rate = (main(49.0)[1] - main(40.0)[1]) / (9.0 / sweep) * 1e7
naive = eps / (main(45.0)[0] * 1e-7) * sweep
assert abs(eps * late_rate) < 1e-5 * naive
early_rate = (main(0.2)[1] - main(0.1)[1]) / (0.1 / sweep) * 1e7
assert abs(eps * early_rate / disp_before - 1) < 1e-4

# Series resistance: plateau unchanged, large value used as a severe test
big_r = 2000.0                                          # ohm cm2


def with_resistance(t, y):
    d, field = y
    i = i0 * np.exp(beta * field)
    return [kappa * i, (sweep - field * kappa * i) / (d + big_r * beta * i)]


t_end = u_end / sweep
sol = solve_ivp(with_resistance, (0, t_end), [d0, 0.0], method="DOP853",
                rtol=1e-11, atol=1e-13, max_step=t_end / 1000)
d_r, f_r = sol.y[:, -1]
i_r = i0 * np.exp(beta * f_r)
assert abs(i_r / i_p - 1) < 1e-6
assert abs((d_r * f_r + big_r * i_r) / (u_end + big_r * i0) - 1) < 1e-7

# Dissolution at a constant rough rate
loss = 1e-3                                             # nm/s


def plateau_loss(rate):
    f = brentq(lambda e: e * (kappa * i0 * np.exp(beta * e) - loss) - rate,
               0.1, 1.0, xtol=1e-14)
    return i0 * np.exp(beta * f)


loss_change = {}
for rate in (0.01, 0.1):
    i_loss = plateau_loss(rate)
    assert abs(run(rate, loss=loss)(u_end)[2] / i_loss - 1) < 1e-5
    loss_change[rate] = 100 * (i_loss / plateau(rate)[1] - 1)


# Cosine hopping barrier: curvature of the barrier lowering
def barrier(field):
    f = 2 * dipole * field / (np.pi * barrier0)
    return barrier0 * (np.sqrt(1 - f * f) + f * np.arcsin(f)) - dipole * field


grid = np.linspace(0, 1, 200001)
for field in (0.01, 0.2, field_p, 0.6):
    v = -barrier0 / 2 * np.cos(np.pi * grid) - dipole * field * grid
    assert abs(v[100000:].max() - v[:100001].min() - barrier(field)) < 1e-8
v = -barrier0 / 2 * np.cos(np.pi * grid) - dipole * 0.01 * grid
drop = barrier0 - (v[100000:].max() - v[:100001].min())
assert abs(drop / (dipole * 0.01) - 1) < 0.01           # linear at low field


def cosine_current(field):
    return i0 * np.exp((barrier0 - barrier(field)) / (k_ev * temperature))


def cosine_plateau(rate):
    return brentq(lambda e: np.log(e * kappa * cosine_current(e) / rate),
                  0.1, 1.0, xtol=1e-14)


f_cos = cosine_plateau(sweep)
i_cos = cosine_current(f_cos)
f_ratio = 2 * dipole * f_cos / (np.pi * barrier0)
n_cos = beta * f_cos * (1 - 2 / np.pi * np.arcsin(f_ratio))
slope_cos = np.log(cosine_current(cosine_plateau(sweep * step))
                   / cosine_current(cosine_plateau(sweep / step)))
slope_cos /= 2 * np.log(step)
assert abs(slope_cos - n_cos / (1 + n_cos)) < 1e-5


# Heating: plateau with temperature-dependent beta and i0
def warm_change(delta):
    t = temperature + delta
    pre = i0 * np.exp(-barrier0 / k_ev * (1 / t - 1 / temperature))
    return 100 * (plateau(sweep, dipole / (k_ev * t), pre)[1] / i_p - 1)


heat_transfer = 0.05                                    # W/(cm2 K), rough
power = i_p * u_end
heating = power / heat_transfer

# Electron tunnelling through a triangular barrier (rough barrier and mass);
# zero temperature, no image force, film voltage above phi/e
mass_ratio, phi = 0.5, 2.0
mass = mass_ratio * const.m_e
force = const.e * field_p * 1e9


def tunnel_exponent(phi_ev):
    p = phi_ev * const.e
    return 4 * np.sqrt(2 * mass) * p ** 1.5 / (3 * const.hbar * force)


def tunnel_current(phi_ev):
    p = phi_ev * const.e
    pre = const.e * force ** 2 / (8 * np.pi * const.h * p * mass_ratio)
    return pre * np.exp(-tunnel_exponent(phi_ev)) * 1e-4


width = phi / field_p                                   # nm
wkb = quad(lambda z: 2 * np.sqrt(2 * mass * const.e
                                 * max(phi - field_p * z, 0.0))
           / const.hbar * 1e-9, 0, width)[0]
assert abs(wkb / tunnel_exponent(phi) - 1) < 1e-6
phi_limit = brentq(lambda p: np.log(tunnel_current(p) / (0.01 * i_p)), 0.8, 3)

d_end = main(u_end)[0]
space_density = 0.01 * field_p * 1e7 * eps / (const.e * d_end * 1e-7)
strength, spark = 5.0, 150.0                            # MV/cm, V; rough

print(f"Temperature: {temperature:.0f} K")
print(f"Activation dipole (rough): {dipole:.1f} e nm")
print(f"Zero-field barrier (rough): {barrier0:.2f} eV")
print(f"Prefactor i0 (rough): {i0:.0e} A/cm2")
print(f"Oxide molar mass: {molar_mass} g/mol; density (rough): {density} g/cm3")
print(f"Electrons per ZrO2: {electrons}; rel. permittivity: "
      f"{permittivity_ratio:.0f}")
print(f"Start thickness: {d0:.1f} nm; sweep: {sweep} V/s; end: {u_end:.0f} V")
print(f"beta: {beta / 10:.3f} cm/MV")
print(f"kappa: {kappa:.1f} nm per (C/cm2)")
print(f"Lambda: {lam:.3e}; ln Lambda: {np.log(lam):.3f}")
print(f"x* = beta E*: {x_p:.3f}; ln L - ln ln L: "
      f"{np.log(lam) - np.log(np.log(lam)):.3f}")
for rate in rates:
    f, i = plateau(rate)
    print(f"Rate {rate} V/s: current {i * 1e3:.4f} mA/cm2, "
          f"field {f * 10:.3f} MV/cm")
f1, i1 = plateau(rates[0])
f3, i3 = plateau(rates[-1])
print(f"Rate x100: current x{i3 / i1:.2f}, field x{f3 / f1:.3f}")
print(f"Local exponent, integrated sweeps: {slope:.5f}")
print(f"Local exponent, formula: {x_p / (1 + x_p):.5f}")
print(f"Field rise per tenfold rate (local slope): "
      f"{field_slope * np.log(10) * 10:.3f} MV/cm")
print(f"Growth rate on plateau: {kappa * i_p:.4f} nm/s")
print(f"Thickness per volt: {1 / field_p:.3f} nm/V")
print(f"Thickness at end of sweep: {d_end:.1f} nm")
print(f"Onset voltage E* d0: {field_p * d0:.3f} V")
print(f"99% of plateau: at {u99:.3f} V, thickness {d99:.3f} nm")
print(f"99% thickness, short estimate: {d99_estimate:.3f} nm")
print(f"Decay exponent: integrated {decay:.3f}, formula {1 + x_p:.3f}")
print(f"Displacement current before onset: {disp_before * 1e6:.3f} uA/cm2")
print(f"Cosine barrier: field {f_cos * 10:.3f} MV/cm, "
      f"current {i_cos * 1e3:.4f} mA/cm2")
print(f"Cosine barrier: current change {100 * (i_cos / i_p - 1):.2f} %, "
      f"exponent {slope_cos:.4f}")
print(f"Backward/forward hop ratio: {np.exp(-2 * x_p):.1e}")
print(f"Dissolution rate (rough): {loss} nm/s")
for rate, change in loss_change.items():
    print(f"Dissolution, {rate} V/s: plateau current {change:+.2f} %")
print(f"Heat at end of sweep: {power * 1e3:.1f} mW/cm2")
print(f"Heat transfer (rough): {heat_transfer} W/(cm2 K); rise {heating:.2f} K")
print(f"Current change if held this much warmer: {warm_change(heating):+.2f} %")
print(f"Current change for +10 K: {warm_change(10.0):+.2f} %")
print(f"Ohmic drop at 20 ohm cm2 (rough): {20 * i_p * 1e3:.1f} mV")
print(f"Tunnelling barrier, mass (rough): {phi} eV, {mass_ratio} m_e")
print(f"Tunnelling current (cold limit, no image force): {tunnel_current(phi):.1e} A/cm2; "
      f"share of plateau {tunnel_current(phi) / i_p:.1e}")
print(f"Barrier where this estimate is 1% of plateau: {phi_limit:.2f} eV")
print(f"Net charge density for 1% field change: {space_density:.1e} e/cm3")
print(f"Field / breakdown field ({strength:.0f} MV/cm, rough): "
      f"{field_p * 10 / strength:.2f}")
print(f"End voltage / sparking voltage ({spark:.0f} V, rough): "
      f"{u_end / spark:.2f}")
print("checks complete")
```

Running it gives:

```
Temperature: 298 K
Activation dipole (rough): 1.0 e nm
Zero-field barrier (rough): 1.15 eV
Prefactor i0 (rough): 1e-10 A/cm2
Oxide molar mass: 123.2 g/mol; density (rough): 5.7 g/cm3
Electrons per ZrO2: 4; rel. permittivity: 22
Start thickness: 3.0 nm; sweep: 0.1 V/s; end: 50 V
beta: 3.894 cm/MV
kappa: 560.0 nm per (C/cm2)
Lambda: 6.953e+07; ln Lambda: 18.057
x* = beta E*: 15.328; ln L - ln ln L: 15.164
Rate 0.01 V/s: current 0.0528 mA/cm2, field 3.384 MV/cm
Rate 0.1 V/s: current 0.4536 mA/cm2, field 3.936 MV/cm
Rate 1.0 V/s: current 3.9739 mA/cm2, field 4.493 MV/cm
Rate x100: current x75.30, field x1.328
Local exponent, integrated sweeps: 0.93875
Local exponent, formula: 0.93875
Field rise per tenfold rate (local slope): 0.555 MV/cm
Growth rate on plateau: 0.2541 nm/s
Thickness per volt: 2.541 nm/V
Thickness at end of sweep: 127.0 nm
Onset voltage E* d0: 1.181 V
99% of plateau: at 1.568 V, thickness 3.987 nm
99% thickness, short estimate: 3.978 nm
Decay exponent: integrated 16.329, formula 16.328
Displacement current before onset: 0.649 uA/cm2
Cosine barrier: field 4.235 MV/cm, current 0.4217 mA/cm2
Cosine barrier: current change -7.05 %, exponent 0.9334
Backward/forward hop ratio: 4.9e-14
Dissolution rate (rough): 0.001 nm/s
Dissolution, 0.01 V/s: plateau current +3.15 %
Dissolution, 0.1 V/s: plateau current +0.37 %
Heat at end of sweep: 22.7 mW/cm2
Heat transfer (rough): 0.05 W/(cm2 K); rise 0.45 K
Current change if held this much warmer: +0.28 %
Current change for +10 K: +6.42 %
Ohmic drop at 20 ohm cm2 (rough): 9.1 mV
Tunnelling barrier, mass (rough): 2.0 eV, 0.5 m_e
Tunnelling current (cold limit, no image force): 2.0e-08 A/cm2; share of plateau 4.4e-05
Barrier where this estimate is 1% of plateau: 1.79 eV
Net charge density for 1% field change: 3.8e+16 e/cm3
Field / breakdown field (5 MV/cm, rough): 0.79
End voltage / sparking voltage (150 V, rough): 0.33
checks complete
```
